# The f^(10/3) correction to Maxwell Garnett theory for simple-cubic sphere arrays, part 2

We seek the effective permittivity $k_{\rm eff}$ of a simple-cubic array of non-touching spheres (radius $a$, permittivity $k_i$) in a host of permittivity $k_m$, and its first departure from the Maxwell Garnett formula

$$\frac{k_{\rm eff}}{k_m}=1+\frac{3f}{1/b_1-f}.$$

The lattice period is the unit of length, $f=4\pi a^3/3$, $q=k_i/k_m$ and $b_l=l(q-1)/(lq+l+1)$. The fields are static, and the mean field $E$ points along $z$.

Around a sphere's centre, the potential in the host is a sum of terms $(A_{lm}r^l+B_{lm}/r^{l+1})C_{lm}(\theta,\varphi)$: $A_{lm}$ describes the incoming field and $B_{lm}$ the induced moments. The real harmonics $C_{lm}$ have mean square $1/(2l+1)$ over all directions, and $C_{l0}=P_l(\cos\theta)$. For $m=0$ the second index is dropped. Symmetry leaves only odd $l$ and $m=0,4,8,\dots$. The sphere's response and the permittivity are

$$B_{lm}=-b_l\,a^{2l+1}A_{lm},\tag{1}$$

$$\frac{k_{\rm eff}}{k_m}=1+\frac{4\pi B_1}{E}.\tag{2}$$

The periodic potential of unit charges on all lattice points, in a neutralizing background, is near the origin

$$G=\frac1r+{\rm const}+\frac{2\pi}{3}r^2+H_4+H_6+\cdots,\tag{3}$$

where $H_n$ is a harmonic polynomial of degree $n$ with the value $U_nz^n$ on the $z$ axis. Unit periodic dipoles have the potential $-\partial_zG$. With moments $l\ge5$ left out,

$$A_1=-E-\frac{4\pi}3B_1-4U_4B_3,\qquad A_3=-4U_4B_1-20U_6B_3 .\tag{4}$$

The opening example is a dielectric of relative permittivity 2.9 with empty spherical pores at $f=0.30$. A numerical solution in one cell gives 2.2255, and Maxwell Garnett gives 2.2271. The difference is 0.00029 at $f=0.20$ and 0.00538 at $f=0.40$, a steep growth still to be explained.

## The octupole and the size of the correction

The symbols needed from the first half are these. Spheres of radius $a$ and volume fraction $f=4\pi a^3/3$ form a simple-cubic lattice of period 1, and $q$ is the ratio of their permittivity to that of the host. A sphere answers an incoming potential $A_{lm}r^lC_{lm}$ with the moment $B_{lm}=-b_la^{2l+1}A_{lm}$, where $b_l=l(q-1)/(lq+l+1)$. For a mean field $E$ along $z$ the effective permittivity is $k_{\rm eff}/k_m=1+4\pi B_1/E$. The dipole and the octupole are coupled by equations (4), with the lattice sums $U_4=3.10823$ and $U_6=0.57333$. Dipoles alone give the Maxwell Garnett formula.

The octupole is now restored. Its response is $A_3=-B_3/(b_3a^7)$, and the second of equations (4) becomes

$$\frac{B_3}{b_3a^7}=4U_4B_1+20U_6B_3,\qquad B_3=\frac{4U_4b_3a^7}{1-20U_6b_3a^7}\,B_1 .\tag{5}$$

In the first of equations (4), $A_1=-B_1/(b_1a^3)$. Solving for $E$ and dividing by $B_1$ gives

$$\frac E{B_1}=\frac1{b_1a^3}-\frac{4\pi}3-4U_4\frac{B_3}{B_1}
=\frac1{b_1a^3}-\frac{4\pi}3-\frac{16U_4^2b_3a^7}{1-20U_6b_3a^7}.$$

To leading order in $a$ the last denominator is 1. Multiplication by $a^3$ turns the right side into

$$\frac1{b_1}-f-16U_4^2b_3a^{10}.$$

Since $a^3=3f/4\pi$, the power $a^{10}$ is $(3f/4\pi)^{10/3}$, and so

$$\frac{k_{\rm eff}}{k_m}=1+\frac{3f}{1/b_1-f-c\,b_3f^{10/3}},\qquad c=16U_4^2\left(\frac3{4\pi}\right)^{10/3}.\tag{6}$$

Here $16U_4^2=154.6$ and $(3/4\pi)^{10/3}=0.00844$, which gives $c=1.305$.

The exponent records a round trip. The dipoles of the neighbours produce at a given sphere a potential with a cubic part. The sphere answers with an octupole proportional to $a^7$, and the octupoles of all spheres change the field that acts on each dipole. The dipole's own response supplies another $a^3$. In general a moment of order $l$ that couples to the dipole enters the denominator as $a^{3+2l+1}$, that is, as $f^{(2l+4)/3}$. A quadrupole would give $f^{8/3}$, but the symmetry of the simple-cubic array forbids it. The octupole is the first moment allowed, and it gives $f^{10/3}$.

For this to be the first correction, the terms left out must be of higher order. The octupoles act on one another through the denominator in equation (5). This multiplies the correction by $1+20U_6b_3a^7+\cdots$ and so first adds a term in $a^{17}$, or $f^{17/3}$. The moments with $l=5$ enter earlier, with $a^{14}$, or $f^{14/3}$. Their coefficient requires $m=4$ as well as $m=0$.

The harmonic polynomial $H_6$ of equation (3) has the form $U_6r^6(C_{60}+\kappa C_{64})$. Cubic symmetry fixes $\kappa$, because $H_6$ must take the same value at equal distances on the $x$ and $z$ axes. On the $x$ axis $C_{60}=P_6(0)=-5/16$. The normalized harmonic is

$$C_{64}=\sqrt{\frac{2\cdot2!}{10!}}\,P_6^4(\cos\theta)\cos4\varphi .$$

The fourth derivative of $P_6(t)=(231t^6-315t^4+105t^2-5)/16$ at $t=0$ is $-472.5$, which gives $C_{64}=-3\sqrt7/16$ on the $x$ axis. The condition

$$-\frac5{16}-\frac{3\sqrt7}{16}\kappa=1$$

has the solution $\kappa=-\sqrt7$.

The incoming potential that unit dipoles produce contains $-\partial_zH_6$. The derivative $\partial_z(r^lC_{lm})$ is harmonic, of degree $l-1$, and has the same $m$, so it is a multiple of $r^{l-1}C_{l-1,m}$. The factor can be found close to the $z$ axis. There, at distance $\rho$ from the axis,

$$r^lP_l^m\simeq\frac{(l+m)!}{2^mm!(l-m)!}\,\rho^mz^{l-m}.$$

Differentiation brings down $l-m$, and comparison with the same expression for $l-1$ shows that $\partial_z(r^lP_l^m)=(l+m)r^{l-1}P_{l-1}^m$, apart from the common factor $\cos m\varphi$. The normalization factors of $C_{lm}$ and $C_{l-1,m}$ have the ratio $\sqrt{(l-m)/(l+m)}$. Together these give

$$\partial_z(r^lC_{lm})=\sqrt{l^2-m^2}\;r^{l-1}C_{l-1,m}.$$

For $l=6$ the factors are 6 for $m=0$ and $\sqrt{20}$ for $m=4$. Dipoles $B_1$ therefore produce

$$A_{50}=-6U_6B_1,\qquad A_{54}=\sqrt{20}\sqrt7\,U_6B_1=\sqrt{140}\,U_6B_1 .$$

The action of the $l=5$ moments back on the dipole has the same coefficients. To show this, let $u$ be the potential of unit periodic dipoles and $v$ that of unit periodic moments with $l=5$ and a given $m$. Both are periodic, and harmonic away from the lattice points. Green's identity in a cell, where the faces cancel by periodicity, gives $\oint(u\,\partial_rv-v\,\partial_ru)\,dS=0$ on a small sphere about the origin. Let $A,B$ be the coefficients of one harmonic in $u$, and $A',B'$ those in $v$. The radial factor of the integrand is

$$(2l+1)\frac{BA'-AB'}{r^2}.$$

The factor $2l+1$ cancels against the average of $C_{lm}^2$, so the sum of $BA'-AB'$ over all harmonics vanishes. In $u$ the one nonzero $B$ is that of the dipole, and in $v$ the one nonzero $B'$ is that of the chosen moment. Both equal 1. Hence the coefficient $A'$ with $l=1$ that $v$ produces equals the coefficient $A$ of the chosen harmonic that $u$ produces. The two equal coefficients $-4U_4$ in equations (4) are another instance of this reciprocity.

With $B_{5m}=-b_5a^{11}A_{5m}$, the $l=5$ moments add $-(36+140)U_6^2b_5a^{11}B_1$ to $A_1$. This has the same form as the octupole's leading contribution, $-16U_4^2b_3a^7B_1$. The next term in the denominator of equation (6) is therefore

$$-176\,U_6^2\left(\frac3{4\pi}\right)^{14/3}b_5f^{14/3}=-0.0723\,b_5f^{14/3}.$$

Its power is higher and its coefficient smaller than those of the octupole term. Moments with $l=7$ begin at $f^6$ by the same counting.

These results can be compared with a solution of the cell problem that uses neither the lattice sums nor equations (4). In that solution the potential is built from multipoles up to $l=13$ on the central site and its 26 neighbours, together with regular harmonics up to $l=25$. The coefficients are chosen by least squares to satisfy the boundary conditions on the sphere and on the faces of the cell. The permittivity is obtained from the flux through the top face.

A strong contrast, $q=10$, makes the correction easier to resolve. The quantity $1/b_1-f-3f/(k_{\rm eff}/k_m-1)$ isolates the correction in the denominator. It is $4.778\times10^{-5}$ at $f=0.05$ and $4.830\times10^{-4}$ at $f=0.10$. The exponent between these two points is 3.338, against the predicted 3.333. Division by $b_3f^{10/3}$ gives apparent coefficients of 1.3065 and 1.3105, which approach 1.3047 as $f$ decreases. The ratio $B_3/B_1$ at $f=0.10$ is $1.6227\times10^{-3}$ both from the cell and from equation (5). When the octupole's part, including its self-coupling, is subtracted at $f=0.10$, the remainder is 1.12 times the predicted $f^{14/3}$ term. Terms of higher order, which begin with that of the $l=7$ moments at $f^6$, have not been worked out here.

The permittivity itself follows a different power. Write $\Delta_0=1/b_1-f$ and $\delta=c\,b_3f^{10/3}$. For small $\delta$,

$$\frac{3f}{\Delta_0-\delta}\simeq\frac{3f}{\Delta_0}+\frac{3f\,\delta}{\Delta_0^2},$$

and since $\Delta_0=(1-b_1f)/b_1$, the departure from the Maxwell Garnett value $k_{\rm MG}$ is

$$\frac{k_{\rm eff}-k_{\rm MG}}{k_m}\simeq\frac{3c\,b_1^2b_3f^{13/3}}{(1-b_1f)^2}.\tag{7}$$

The leading power is thus 13/3. At $q=10$ and $f=0.05$ the cell solution gives 1.0014 times this value.

Equation (7) accounts for the steep growth noted at the beginning. For the pores $b_1=-0.2794$. Doubling $f$ from 0.20 to 0.40 multiplies $f^{13/3}$ by 20.2, and the squared denominator reduces this by the factor $(1.0559/1.1118)^2=0.902$. The product is 18.2, close to the ratio of the computed differences, 18.4.

The sign of the correction is that of $b_3$, hence that of $q-1$. Octupoles raise the permittivity when the spheres are more polarizable than the host and lower it when they are pores. For weak contrast both $b_1$ and $b_3$ are proportional to $q-1$, so the correction is of third order in the contrast. In the opposite limit, $q\to\infty$, equation (6) fails near contact. Conducting spheres that touch, at $f=\pi/6\simeq0.524$, form an unbroken conducting path, and the effective permittivity diverges. Equation (6) gives about 5.8 there, since a few moments cannot describe the field concentrated in a narrow gap.

The porous film of the opening has $q=1/2.9=0.3448$. The contrast factors are

$$b_1=\frac{-0.6552}{2.3448}=-0.2794,\qquad b_3=\frac{3(-0.6552)}{3(0.3448)+4}=-0.3904 .$$

At $f=0.30$ the Maxwell Garnett denominator is $-3.5789-0.3000=-3.8789$. The correction $c\,b_3f^{10/3}$ is $-0.0092$, and subtracting it gives $-3.8697$. Hence

$$k_{\rm eff}=2.9\left(1-\frac{0.9}{3.8697}\right)=2.2255,$$

against 2.2271 without the octupole. The corrected value differs from the cell solution by $1.2\times10^{-5}$, less than 1% of the gap between Maxwell Garnett theory and the cell solution. Part of this closeness comes from cancellation. For pores $b_5<0$ while $b_3^2>0$, so the $f^{14/3}$ term and the octupole self-coupling term, $0.529\,b_3^2f^{17/3}$, have opposite signs. At $f=0.30$ they change the correction by $-1.1\times10^{-4}$ and $+0.9\times10^{-4}$. At $f=0.40$ the three values are 2.0254 (Maxwell Garnett), 2.0201 (corrected) and 2.0200 (cell). The smallness has two sources: $f^{10/3}$ is only 0.018 at $f=0.30$, and the modest contrast makes $1/b_1$ large in magnitude.

These parameters are rough typical values for a porous organosilicate film used between the wires of a chip, with pores 2 nm in diameter. The perfect cubic order is not typical, since the pores in such films are usually disordered and partly connected. In the model the period is 2.41 nm and the thinnest wall 0.41 nm, a few bond lengths, so a sharp boundary between two continuous media is the assumption most open to doubt. If the pore radius is 0.05 nm larger at fixed period, $f$ rises to 0.347 and $k_{\rm eff}$ falls by 0.098, some sixty times the octupole correction. If 5% of the pores are filled with water of bulk permittivity of roughly 80, averaging $b_1$ over dry and wet pores in the Maxwell Garnett formula raises $k_{\rm eff}$ by 0.13. Confined water may respond differently from bulk water, so this is an estimate of size. The arrangement of the pores matters as well. At fixed porosity the Hashin-Shtrikman bounds for isotropic two-phase media are the Maxwell Garnett value, 2.227, and the value with the roles of solid and air exchanged, 2.118. For such a film the octupole correction is therefore far below the uncertainty of the structure.

Two further assumptions hold for the model with these numbers: the fields are static, and the gas in the pores is not ionized. At 10 GHz the product of the wave number in the wall material and the period has the square $7\times10^{-13}$, so the static treatment of the cell is justified. The field in the pores follows from averaging the displacement over the cell, which gives $k_{\rm eff}/k_m-1=f(q-1)E_{\rm pore}/E$. Here $E_{\rm pore}$ is the mean field in a pore, and it equals $1.18E$. At an applied field of 1 MV/cm, or 0.1 V/nm, this mean field times the pore diameter is about 0.24 V, which sets the scale of the voltage across a pore. To ionize a molecule of air or water vapour takes some 12 to 16 electronvolts, so an electron that crosses one pore cannot gain enough energy to do it. The estimate applies to separate pores; connected pores offer longer paths. It also says nothing about breakdown of the solid walls, which the model does not describe. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
U4, Ewald / direct: 3.10823 / 3.10823
U6, Ewald / direct: 0.57333 / 0.57333
r^2 coefficient of G: 2.094395; 2 pi/3: 2.094395
Coefficient c of f^(10/3): 1.3047
Coefficient of b5 f^(14/3): 0.0723
Strong-contrast test, q = 10
  b1, b3, b5: 0.75000, 0.79412, 0.80357
  f = 0.05: k_eff/k_host = 1.1168875
    denominator correction = 4.7778e-05, c = 1.3065
    boundary residual = 3.2e-10
  f = 0.10: k_eff/k_host = 1.2433385
    denominator correction = 4.8303e-04, c = 1.3105
    boundary residual = 2.2e-08
  exponent from cell: 3.3377; 10/3 = 3.3333
  B3/B1 (L^2), cell: 1.62272e-03
  B3/B1 (L^2), formula: 1.62268e-03
  f^(13/3) shift, cell/law: 1.0014
  next term, cell/leading law: 1.117
Porous low-k film (permittivities relative to vacuum)
  wall k = 2.9, pore k = 1.0, porosity = 0.3
  pore diameter = 2.0 nm, period = 2.408 nm
  thinnest wall = 0.408 nm
  q = 0.34483
  b1 = -0.27941, b3 = -0.39041
  1/b1 - f = -3.87895
  c b3 f^(10/3) = -0.00921
  f     Maxwell Garnett  corrected  cell
  0.10  2.66352          2.66350    2.66350
  0.20  2.43955          2.43926    2.43926
  0.30  2.22714          2.22554    2.22552
  0.40  2.02540          2.02008    2.02002
  corrected minus Maxwell Garnett: -0.00160
  corrected minus cell: 1.2e-05
Neglected effects at porosity 0.30
  pore radius +0.05 nm: f = 0.3473, dk = -0.0980
  water (k = 80) in 5% of pores: dk = 0.1330
  opposite Hashin-Shtrikman bound: k = 2.1176
  (wave number x period)^2 at 10 GHz: 7.4e-13
  mean pore field / applied field: 1.1833
  pore voltage at 1 MV/cm: 0.237 V
```
